## Virtual-source current, transmission and apparent mobility

The drain current of a short HEMT can be written as sheet charge times velocity at one plane of the channel, the virtual source. The velocity at high drain bias and the slope at low drain bias both follow from a transmission. Fermi–Dirac statistics are kept throughout, and the nondegenerate expressions are obtained as a limit.

### Premises and conventions

1. The electrons occupy one parabolic, isotropic subband with effective mass $m$ and spin degeneracy 2. Energies $E$ are measured from the subband edge at the virtual source, $x=0$, the top of the barrier between source and drain. The channel has length $L$ and width $W$.
2. The gate alone fixes the sheet density $n_0$ at $x=0$. The charge magnitude is $Q_0=qn_0$, with $q>0$, and does not depend on the drain voltage.
3. $V_{ds}\ge 0$ is the intrinsic voltage, without drops in the access regions. The current $I_d$ is counted positive for net electron flow from source to drain.
4. Forward states at $x=0$ are filled by the source with the Fermi function $f_s(E)$. The drain injects with $f_d(E)$, whose Fermi level is lower by $qV_{ds}$.
5. Scattering is elastic. It reverses a carrier with probability $dx/\lambda$ in a path element $dx$ along the channel, where the backscattering length $\lambda$ is independent of energy. The forward and the backward half of the states at each energy have uniform occupations $f_+$ and $f_-$.
6. At low drain bias the equilibrium potential is flat over $0<x<L$. At high drain bias it is taken as flat over a shorter critical length, $0<x<l$, and the backward states at $x=l$ are empty.

Two reduced quantities and the Fermi–Dirac integrals will be used:

$$
N=\frac{mk_BT}{\pi\hbar^2},\qquad v_T=\sqrt{\frac{2k_BT}{\pi m}},\qquad
\mathcal F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{\varepsilon^j\,d\varepsilon}{1+e^{\varepsilon-\eta}} .
$$

Here $\eta$ is a Fermi level measured from the subband edge in units of $k_BT$. For $j=0$ the integral is elementary, $\mathcal F_0(\eta)=\ln(1+e^\eta)$.

### Transmission from the flux equations

Consider one energy in a flat region. Forward carriers are lost at a rate proportional to $f_+(1-f_-)/\lambda$ and gained at a rate proportional to $f_-(1-f_+)/\lambda$. The products $f_+f_-$ cancel in the difference, so the Pauli factors leave linear equations:

$$
\frac{df_+}{dx}=-\frac{f_+-f_-}{\lambda},\qquad
\frac{df_-}{dx}=-\frac{f_+-f_-}{\lambda}. \tag{1}
$$

The second equation has the same sign as the first because backward carriers travel towards smaller $x$. Subtracting the two shows that $g=f_+-f_-$ is constant, which expresses current conservation at each energy.

At low bias the boundary values are $f_+(0)=f_s$ and $f_-(L)=f_d$. Integrating the first equation gives $f_+(L)=f_s-gL/\lambda$. Since also $f_+(L)=f_d+g$,

$$
g=\mathcal T_0\,(f_s-f_d),\qquad \mathcal T_0=\frac{\lambda}{\lambda+L}. \tag{2}
$$

At high bias the boundary condition is $f_-(l)=0$. The same steps, with $L$ replaced by $l$ and $f_d$ by zero, give

$$
g=\mathcal T_s f_s,\qquad \mathcal T_s=\frac{\lambda}{\lambda+l}. \tag{3}
$$

The backward occupation at the virtual source is therefore

$$
f_-(0)=f_s-g=(1-\mathcal T)f_s+\mathcal T f_d, \tag{4}
$$

with $\mathcal T=\mathcal T_0$ at low bias, and with $\mathcal T=\mathcal T_s$, $f_d=0$ at high bias.

### Density and flux of one half of the states

Let the forward half be filled with a Fermi function of reduced level $\eta$. Its density is half that of the full subband. With the density of states $m/(\pi\hbar^2)$,

$$
n_+=\frac12\,\frac{m}{\pi\hbar^2}\int_0^\infty f\,dE=\frac N2\,\mathcal F_0(\eta). \tag{5}
$$

The flux per unit width requires the velocity component $v_x=(\hbar k/m)\cos\theta$:

$$
\Phi_+=\frac{2}{(2\pi)^2}\int_{-\pi/2}^{\pi/2}\!\cos\theta\,d\theta\int_0^\infty\frac{\hbar k}{m}\,f\,k\,dk .
$$

The angular integral equals 2. Substituting $k\,dk=m\,dE/\hbar^2$, $\hbar k/m=\sqrt{2E/m}$ and $E=k_BT\varepsilon$ gives

$$
\Phi_+=\frac{m}{\pi^2\hbar^2}\sqrt{\frac2m}\,(k_BT)^{3/2}\,\Gamma\!\left(\tfrac32\right)\mathcal F_{1/2}(\eta).
$$

With $\Gamma(3/2)=\sqrt\pi/2$ this becomes

$$
\Phi_+=\frac N2\,v_T\,\mathcal F_{1/2}(\eta). \tag{6}
$$

The mean forward velocity of the half-distribution, the injection velocity, is the ratio of flux to density:

$$
v_{\rm inj}(\eta)=\frac{\Phi_+}{n_+}=v_T\,\frac{\mathcal F_{1/2}(\eta)}{\mathcal F_0(\eta)}. \tag{7}
$$

### High drain bias: the virtual-source velocity

Let $\eta_s$ be the reduced source level at high bias. By equation (4) with $f_d=0$, the backward half has the occupation of the forward half multiplied by $1-\mathcal T_s$. Its density and flux are reduced by the same factor. Hence

$$
n_0=(2-\mathcal T_s)\,n_+,\qquad I_{\rm sat}=qW\,\mathcal T_s\,\Phi_+ .
$$

Eliminating $n_+$ with $\Phi_+=n_+v_{\rm inj}$ yields

$$
I_{\rm sat}=WQ_0v_{x0},\qquad
v_{x0}=v_{\rm inj}(\eta_s)\frac{\mathcal T_s}{2-\mathcal T_s}
=v_{\rm inj}(\eta_s)\frac{\lambda}{\lambda+2l}. \tag{8}
$$

The denominator $2-\mathcal T_s$ counts the reflected carriers. They contribute to the charge held by the gate while they subtract from the current. The density condition $n_0=(2-\mathcal T_s)(N/2)\mathcal F_0(\eta_s)$ fixes the level:

$$
\eta_s=\ln\!\left[\exp\!\left(\frac{2n_0}{(2-\mathcal T_s)N}\right)-1\right]. \tag{9}
$$

### Low drain bias: the apparent mobility

The net occupation difference is now $\mathcal T_0(f_s-f_d)$. With $w=qV_{ds}/(k_BT)$ and a source level $\eta$, equation (6) gives

$$
I_d=qW\,\mathcal T_0\,\frac N2\,v_T\left[\mathcal F_{1/2}(\eta)-\mathcal F_{1/2}(\eta-w)\right]. \tag{10}
$$

The bracket is of first order in $w$, so every other factor may be taken at equilibrium. This also removes the change of the channel potential with $V_{ds}$: a potential change drives no current when $f_s=f_d$, and it can multiply the difference $f_s-f_d$ at second order only. At equilibrium both halves are equally filled, so $n_0=N\mathcal F_0(\eta_0)$ and

$$
\eta_0=\ln\!\left(e^{n_0/N}-1\right). \tag{11}
$$

The derivative of $\mathcal F_{1/2}$ follows by shifting the derivative from $\eta$ to $\varepsilon$ and integrating by parts. The boundary terms vanish, and $\Gamma(3/2)=\tfrac12\Gamma(1/2)$ gives $d\mathcal F_{1/2}/d\eta=\mathcal F_{-1/2}$. To first order,

$$
I_d=W\,qn_0\,\frac{qv_T}{2k_BT}\,\frac{\mathcal F_{-1/2}(\eta_0)}{\mathcal F_0(\eta_0)}\,\mathcal T_0\,V_{ds}. \tag{12}
$$

The apparent mobility $\mu_{\rm app}$ is defined by writing this current in drift form, $I_d=WQ_0\mu_{\rm app}V_{ds}/L$. Comparison gives

$$
\mu_{\rm app}=\mu_B\mathcal T_0,\qquad
\mu_B=\frac{qv_TL}{2k_BT}\,\frac{\mathcal F_{-1/2}(\eta_0)}{\mathcal F_0(\eta_0)}. \tag{13}
$$

The ballistic mobility $\mu_B$ is the value of $\mu_{\rm app}$ for $\lambda\to\infty$. It is proportional to $L$ because a ballistic conductance does not depend on length, whereas the drift form contains $1/L$.

The long-channel mobility $\mu$ is the limit of $\mu_{\rm app}$ for $L\to\infty$ at fixed $\lambda$ and $n_0$. Since $L\mathcal T_0=L\lambda/(\lambda+L)\to\lambda$, that limit is $\mu=\mu_B\lambda/L$, a quantity independent of $L$. Therefore

$$
\frac1{\mu_{\rm app}}=\frac{1}{\mu_B}\left(1+\frac L\lambda\right)=\frac1{\mu_B}+\frac1\mu . \tag{14}
$$

The reciprocal sum is thus the transmission $\lambda/(\lambda+L)$ written in terms of mobilities.

The low-bias and high-bias results share $\lambda$. From $\mu=\mu_B\lambda/L$ and equation (14), $L/\lambda=\mu_B/\mu_{\rm app}-1$. Insertion in equation (8) links the saturated velocity to the apparent mobility:

$$
v_{x0}=\frac{v_{\rm inj}(\eta_s)}{1+\dfrac{2l}{L}\left(\dfrac{\mu_B}{\mu_{\rm app}}-1\right)}. \tag{15}
$$

### Joining the two limits

The flux argument has fixed the initial slope and the saturated value. The virtual-source model joins them by a chosen interpolation with a shape parameter $b>0$:

$$
I_d=WQ_0v_{x0}F_{\rm sat},\qquad
F_{\rm sat}=\frac{u}{(1+u^b)^{1/b}},\qquad u=\frac{V_{ds}}{V_{dsat}}. \tag{16}
$$

For $u\to\infty$, $F_{\rm sat}\to1$ and equation (8) is recovered. For $u\to0$, $F_{\rm sat}\to u$ and the current becomes $WQ_0v_{x0}V_{ds}/V_{dsat}$. Equating this to $WQ_0\mu_{\rm app}V_{ds}/L$ determines the saturation voltage:

$$
V_{dsat}=\frac{v_{x0}L}{\mu_{\rm app}}. \tag{17}
$$

Between the limits the derivative is

$$
\frac{dF_{\rm sat}}{du}=(1+u^b)^{-1-1/b}>0,
$$

so the current rises monotonically towards its saturated value. The parameter $b$ changes the transition and leaves both limits intact.

### The nondegenerate limit

For $n_0/N\to0$, equations (9) and (11) send $\eta_s$ and $\eta_0$ to $-\infty$. The Fermi function then reduces to $e^{\eta-\varepsilon}$, and $\mathcal F_j(\eta)\to e^\eta$ for each of the three orders used. The ratios of integrals tend to 1, which leaves

$$
v_{x0}\to v_T\frac{\mathcal T_s}{2-\mathcal T_s},\qquad
\mu_B\to\frac{qv_TL}{2k_BT},\qquad
V_{dsat}\to\frac{2k_BT}{q}\,\frac{\lambda+L}{\lambda+2l}. \tag{18}
$$

The last expression follows from equation (17) with $\mu_{\rm app}=\mu_B\lambda/(\lambda+L)$. In the ballistic case, $\lambda\to\infty$, it becomes $2k_BT/q$.

### Illustration: a model GaN HEMT at 77 K

Take a channel at $T=$ 77 K with $L=$ 100 nm and an intrinsic drain voltage of 0.2 V. The model parameters are assumed: an effective mass of 0.2 free-electron masses, a sheet density $n_0=$ 5 × 10¹² cm⁻², a backscattering length $\lambda=$ 300 nm, a critical length $l=$ 20 nm, and a shape parameter $b=$ 2. The results belong to this model.

**Statistics.** The thermal energy is 6.64 meV, and $N=$ 5.54 × 10¹¹ cm⁻². The ratio $n_0/N$ is 9.02, so the channel is degenerate and the full expressions are needed. The thermal velocity is $v_T=$ 6.09 × 10⁶ cm/s.

**High bias.** The transmission is $\mathcal T_s=$ 0.938. Equation (9) gives $\eta_s=$ 17.0, and equation (7) gives $v_{\rm inj}=$ 1.90 × 10⁷ cm/s. The factor $\mathcal T_s/(2-\mathcal T_s)$ equals 0.882, so the virtual-source velocity is

$v_{x0}=$ 1.67 × 10⁷ cm/s.

**Low bias.** The transmission is $\mathcal T_0=$ 0.750, and equation (11) gives $\eta_0=$ 9.02. The mobilities are:

| Quantity | Value in cm²/(V s) |
|---|---|
| Ballistic mobility $\mu_B$ | 1720 |
| Long-channel mobility $\mu$ | 5150 |
| Apparent mobility $\mu_{\rm app}$ | 1290 |

The nondegenerate expression $qv_TL/(2k_BT)$ would give 4590 cm²/(V s) for the ballistic mobility. Degeneracy lowers $\mu_B$ by the factor 0.374, while it raises the injection velocity by the factor 3.11.

**Current.** Equation (17) gives $V_{dsat}=$ 0.130 V. At the stated drain voltage $u=$ 1.54 and $F_{\rm sat}=$ 0.838. The saturated current per width is $Q_0v_{x0}=$ 1340 A/m, and the drain current per width is

$I_d/W=Q_0v_{x0}F_{\rm sat}=$ 1120 A/m.